# Remote roughness scattering from a rippled metal gate: a program that tests the result

```python
"""Remote roughness scattering from a rippled metal gate.

Result under test: a gate surface at height t + h(r) above a fixed sheet of
electrons, in a uniform dielectric, changes the electron energy in the sheet by
    U_q = e F h_q exp(-q t)      (first order in h)
F = e N / (kappa eps0): magnitude of the field in the film, N: sheet density,
q: in-plane wavevector, t: mean distance from sheet to gate.
The momentum relaxation rate and the mobility follow from the golden rule.
Working units: nm, eV, V, s. Energies of an electron in eV equal volts times e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0

# ---------- constants and rough, round device parameters ----------
HBAR = const.hbar / const.e                                   # eV s
HB2_M0 = const.hbar**2 / const.m_e / const.e * 1e18           # eV nm^2
E_EPS0 = const.e / const.epsilon_0 * 1e9                      # V nm
mass = 0.08
kappa = 12.5
film, well = 2.5, 5.0                                         # nm
t_gate = film + well / 2                                      # nm
density = 0.05                                                # nm^-2
rms, corr = 0.5, 8.0                                          # nm
temperature = 300.0                                           # K
kappa_high = 18.0
gap = 1.34                                                    # eV
barrier, barrier_mass = 2.0, 0.2                              # eV, m0
breakdown = 5.0                                               # MV/cm
mobility_phonon = 5000.0                                      # cm2/Vs

hb2_m = HB2_M0 / mass
field = E_EPS0 * density / kappa                              # V/nm
k_fermi = np.sqrt(2 * np.pi * density)
e_fermi = hb2_m * k_fermi**2 / 2
dos = 1 / (np.pi * hb2_m)                                     # 1/(eV nm^2)
response = E_EPS0 * dos                                       # 1/nm


# ---------- full Poisson problem by linear finite elements ----------
def solve_gate(q, a, d, k_film, k_below, f_film, resp, n):
    """Energy change in the sheet: mean, first and second cosine harmonics.

    Half a period in x; gate at z = d + a cos(qx), potential zero there.
    Zero normal field at the far bottom and at the symmetry planes.
    """
    x = np.linspace(0, np.pi / q, n + 1)
    low = np.linspace(-6 / q, 0, 2 * n + 1)
    frac = np.linspace(0, 1, n // 2 + 1)[1:]
    height = d + a * np.cos(q * x)
    z = np.hstack([np.tile(low, (n + 1, 1)), height[:, None] * frac])
    nz = z.shape[1]
    xx = np.repeat(x[:, None], nz, axis=1).ravel()
    zz = z.ravel()
    ids = np.arange((n + 1) * nz).reshape(n + 1, nz)
    p00, p10 = ids[:-1, :-1].ravel(), ids[1:, :-1].ravel()
    p01, p11 = ids[:-1, 1:].ravel(), ids[1:, 1:].ravel()
    tri = np.vstack([np.c_[p00, p10, p11], np.c_[p00, p11, p01]])
    cell_kappa = np.where(np.arange(nz - 1) < 2 * n, k_below, k_film)
    kap = np.tile(np.tile(cell_kappa, n), 2)
    xt, zt = xx[tri], zz[tri]
    b = np.roll(zt, -1, axis=1) - np.roll(zt, -2, axis=1)
    c = np.roll(xt, -2, axis=1) - np.roll(xt, -1, axis=1)
    area = 0.5 * np.abs(b[:, 0] * c[:, 1] - b[:, 1] * c[:, 0])
    local = b[:, :, None] * b[:, None, :] + c[:, :, None] * c[:, None, :]
    local = local * (kap / (4 * area))[:, None, None]
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    w = np.full(n + 1, x[1])
    w[[0, -1]] /= 2
    sheet = ids[:, 2 * n]
    rows = np.r_[rows, sheet]
    cols = np.r_[cols, sheet]
    vals = np.r_[local.ravel(), resp * w]
    size = ids.size
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    load = np.zeros(size)
    load[sheet] = -k_film * f_film * w - resp * w * f_film * d
    free = ids[:, :-1].ravel()
    phi = np.zeros(size)
    phi[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    energy = -phi[sheet] - f_film * d
    length = np.pi / q
    return np.array([np.sum(w * energy) / length,
                     2 * np.sum(w * energy * np.cos(q * x)) / length,
                     2 * np.sum(w * energy * np.cos(2 * q * x)) / length])


def solve_extrapolated(q, a, d, k_film=kappa, k_below=kappa,
                       f_film=field, resp=0.0):
    """Two meshes, with the error quadratic in mesh size removed."""
    coarse = solve_gate(q, a, d, k_film, k_below, f_film, resp, 40)
    fine = solve_gate(q, a, d, k_film, k_below, f_film, resp, 80)
    return (4 * fine - coarse) / 3, fine


# first-order law for small ripples at several wavevectors
law_errors = []
for q in (0.2, 0.5, 1.0):
    numeric = solve_extrapolated(q, 0.02, t_gate)[0][1]
    law_errors.append(abs(numeric / (field * 0.02 * np.exp(-q * t_gate)) - 1))
assert max(law_errors) < 1e-3

# higher orders for a steep ripple
q_s, a_s, d_s = 0.5, 0.8, 3.0
steep = solve_extrapolated(q_s, a_s, d_s)[0]
slope = q_s * a_s
second = -field * q_s * a_s**2 / 2
excess = steep[1] / (field * a_s * np.exp(-q_s * d_s)) - 1
# tolerances: the next even order in the slope is 4 to 7 percent of each term
assert abs(excess / (slope**2 / 8) - 1) < 0.10
assert abs(steep[0] / second - 1) < 0.10
assert abs(steep[2] / (second * np.exp(-2 * q_s * d_s)) - 1) < 0.10


def screening(q, t=t_gate):
    return 1 + response * (1 - np.exp(-2 * q * t)) / (2 * kappa * q)


def layered(q, d, k_film, k_below):
    return 1 / (np.cosh(q * d) + k_below / k_film * np.sinh(q * d))


q_c = 0.3
screened_num = solve_extrapolated(q_c, 0.02, t_gate, resp=response)[0][1]
screened_law = field * 0.02 * np.exp(-q_c * t_gate) / screening(q_c)
assert abs(screened_num / screened_law - 1) < 1e-3
field_high = E_EPS0 * density / kappa_high
layer_num = solve_extrapolated(q_c, 0.02, film, kappa_high, kappa,
                               field_high)[0][1]
layer_law = field_high * 0.02 * layered(q_c, film, kappa_high, kappa)
assert abs(layer_num / layer_law - 1) < 1e-3

# the single ripple followed in the example
wavelength, amplitude = 20.0, 0.5
q_r = 2 * np.pi / wavelength
ripple_num, ripple_fine = solve_extrapolated(q_r, amplitude, t_gate)
ripple_law = field * amplitude * np.exp(-q_r * t_gate)
mesh_shift = abs(ripple_fine[1] / ripple_num[1] - 1)
assert abs(ripple_num[1] / ripple_law - 1) < 0.005


# ---------- random roughness ----------
def spectrum(q):
    return np.pi * rms**2 * corr**2 * np.exp(-q**2 * corr**2 / 4)


def correlation(r):
    return rms**2 * np.exp(-r**2 / corr**2)


for q in (0.05, 0.2, 0.4):
    direct = quad(lambda r: 2 * np.pi * r * j0(q * r) * correlation(r),
                  0, 8 * corr, limit=200)[0]
    assert abs(direct / spectrum(q) - 1) < 1e-6
var_q = quad(lambda q: q * spectrum(q) * np.exp(-2 * q * t_gate)
             / (2 * np.pi), 0, 4)[0]
var_r = quad(lambda r: correlation(r) * 2 * t_gate * r
             / (r**2 + 4 * t_gate**2)**1.5, 0, 8 * corr)[0]
assert abs(var_q / var_r - 1) < 1e-6
channel_rms = field * np.sqrt(var_q)
slope_sq = quad(lambda q: q**3 * spectrum(q) / (2 * np.pi), 0, 4)[0]
assert abs(slope_sq / (4 * rms**2 / corr**2) - 1) < 1e-6

# ---------- relaxation rate and mobility ----------
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = np.pi * (nodes + 1) / 2
w_theta = np.pi * weights / 2


def bare(q):
    return np.exp(-q * t_gate)


def rate(k, transfer=bare):
    """Momentum relaxation rate in 1/s for wavevector(s) k."""
    q = 2 * np.atleast_1d(k)[:, None] * np.sin(theta / 2)
    power = field**2 * spectrum(q) * transfer(q)**2
    total = np.sum(w_theta * (1 - np.cos(theta)) * power, axis=1)
    return total / (np.pi * hb2_m * HBAR)


def to_mobility(tau):
    return const.e * tau / (mass * const.m_e) * 1e4           # cm2/Vs


def mobility_fermi(transfer=bare):
    return to_mobility(1 / rate(k_fermi, transfer)[0])


# explicit sum over final states with a narrow smooth energy delta
step, width = 0.002, 0.004
axis = np.arange(-1.12 * k_fermi, 1.12 * k_fermi, step)
kx, ky = np.meshgrid(axis, axis)
k_out = np.hypot(kx, ky) + 1e-12
delta = np.exp(-((hb2_m * k_out**2 / 2 - e_fermi) / width)**2 / 2)
delta /= width * np.sqrt(2 * np.pi)
q_out = np.hypot(kx - k_fermi, ky)
summand = (field**2 * spectrum(q_out) * np.exp(-2 * q_out * t_gate)
           * (1 - kx / k_out) * delta)
rate_sum = 2 * np.pi / HBAR * np.sum(summand) * step**2 / (2 * np.pi)**2
rate_f = rate(k_fermi)[0]
# tolerance covers the finite width of the energy delta
assert abs(rate_sum / rate_f - 1) < 0.01


def mobility_thermal(temp):
    kt = const.k * temp / const.e
    chem = e_fermi + kt * np.log1p(-np.exp(-e_fermi / kt))
    energy = np.linspace(0, e_fermi + 20 * kt, 4001)
    window = energy / (4 * kt * np.cosh((energy - chem) / (2 * kt))**2)
    norm = trapezoid(window, energy)
    assert abs(dos * norm / density - 1) < 1e-3
    tau = 1 / rate(np.sqrt(2 * energy / hb2_m))
    return to_mobility(trapezoid(window * tau, energy) / norm)


mu_zero = mobility_fermi()
mu_room = mobility_thermal(temperature)
assert abs(mobility_thermal(10.0) / mu_zero - 1) < 0.01

# ---------- sizes of neglected effects ----------
mu_screened = mobility_fermi(lambda q: bare(q) / screening(q))
zeta = well * nodes / 2
profile = weights * np.cos(np.pi * zeta / well)**2
assert abs(np.sum(profile) - 1) < 1e-10


def thick_well(q):
    return bare(q) * np.sum(profile * np.exp(q[..., None] * zeta), axis=-1)


mu_thick = mobility_fermi(thick_well)
mu_high = mobility_fermi(lambda q: field_high / field * np.exp(-q * well / 2)
                         * layered(q, film, kappa_high, kappa))
level_1 = hb2_m * (np.pi / well)**2 / 2
mass_factor = np.sqrt(1 + 4 * (level_1 + e_fermi) / gap)


def image_energy(t):
    """Half the interaction of one electron with its induced gate charge."""
    return -0.5 * quad(lambda q: E_EPS0 * np.exp(-2 * q * t)
                       / (4 * np.pi * kappa), 0, 40 / t)[0]


image_field = (image_energy(t_gate + 0.01) - image_energy(t_gate - 0.01)) / 0.02
assert abs(image_field / (E_EPS0 / (16 * np.pi * kappa * t_gate**2)) - 1) < 1e-3
decay = np.sqrt(2 * barrier_mass * barrier / HB2_M0)
speed = hb2_m * np.pi / well / HBAR                           # nm/s
escape = speed / (2 * well) * np.exp(-2 * decay * film)
leakage = const.e * density * 1e14 * escape                   # A/cm2
mu_total = 1 / (1 / mobility_phonon + 1 / mu_room)
free_path = hb2_m * k_fermi / HBAR / rate_f

# ---------- report ----------
print(f"Inputs (rough): mass {mass} m0, kappa {kappa}, T {temperature:.0f} K")
print(f"Film {film} nm, well {well} nm, gate distance t {t_gate} nm")
print(f"Sheet density {density*1e14:.2e} cm^-2")
print(f"Gate roughness rms {rms} nm, correlation length {corr} nm")
print(f"Film field F: {field*10:.3f} MV/cm")
print(f"Fermi wavevector: {k_fermi:.4f} nm^-1")
print(f"Fermi energy: {e_fermi:.4f} eV")
print(f"Largest error of first-order law, 3 wavevectors: {max(law_errors):.1e}")
print(f"Steep ripple: q {q_s} nm^-1, a {a_s} nm, t {d_s} nm, qa {slope:.2f}")
print(f"  excess of fundamental: solved {excess:.5f}, law {slope**2/8:.5f}")
print(f"  mean shift: solved {steep[0]*1e3:.3f} meV, law {second*1e3:.3f} meV")
print(f"  2nd harmonic: solved {steep[2]*1e3:.4f} meV, "
      f"law {second*np.exp(-2*q_s*d_s)*1e3:.4f} meV")
print(f"Single ripple: wavelength {wavelength} nm, amplitude {amplitude} nm")
print(f"  wavevector {q_r:.4f} nm^-1, exp(-qt) {np.exp(-q_r*t_gate):.4f}")
print(f"  energy amplitude at gate, eFa: {field*amplitude*1e3:.2f} meV")
print(f"  energy amplitude in channel, law: {ripple_law*1e3:.3f} meV")
print(f"  energy amplitude in channel, solved: {ripple_num[1]*1e3:.3f} meV")
print(f"  relative mesh shift of solved value: {mesh_shift:.1e}")
print(f"Rms energy at gate, eF*rms: {field*rms*1e3:.2f} meV")
print(f"Rms energy in channel: {channel_rms*1e3:.2f} meV")
print(f"exp(-2qt) at q = 2kF: {np.exp(-4*k_fermi*t_gate):.2e}")
print(f"Relaxation rate at kF: {rate_f:.3e} s^-1")
print(f"  same from sum over final states: {rate_sum:.3e} s^-1")
print(f"Relaxation time at kF: {1e12/rate_f:.3f} ps")
print(f"kF times transport mean free path: {k_fermi*free_path:.0f}")
print(f"Unscreened mobility limit, low T: {mu_zero:.3e} cm2/Vs")
print(f"Unscreened mobility limit, 300 K: {mu_room:.3e} cm2/Vs")
for t_try in (4.0, 5.0, 6.0, 7.0):
    mu_t = mobility_fermi(lambda q: np.exp(-q * t_try))
    print(f"  low-T limit for t = {t_try} nm: {mu_t:.3e} cm2/Vs")
print("Neglected effects (low-T mobility limit unless stated):")
print(f"  screening divisor at q = {q_c} nm^-1: {screening(q_c):.3f}")
print(f"  with static screening: {mu_screened:.3e} cm2/Vs")
print(f"  with finite well thickness (symmetric profile): {mu_thick:.3e} cm2/Vs")
print(f"  with film kappa {kappa_high}: {mu_high:.3e} cm2/Vs")
print(f"  nonparabolic mass factor (gap {gap} eV, rough): {mass_factor:.3f}")
print(f"  with that mass: {mu_zero/mass_factor**2:.3e} cm2/Vs")
print(f"  own-image field at q -> 0: {image_field*10:.4f} MV/cm, "
      f"{100*image_field/field:.2f} % of F")
print(f"  rms gate slope: {np.sqrt(slope_sq):.4f}, squared {slope_sq:.4f}")
print(f"  second subband above first (parabolic, hard walls): {3*level_1:.3f} eV")
print(f"  barrier {barrier} eV, barrier mass {barrier_mass} m0 (rough)")
print(f"  tunnel escape rate (underestimate: no prefactor, level energy or tilt): {escape:.2e} s^-1, leakage {leakage:.2e} A/cm2")
print(f"  F / breakdown field ({breakdown} MV/cm, rough): "
      f"{field*10/breakdown:.3f}")
print(f"Phonon-limited mobility (rough input): {mobility_phonon:.0f} cm2/Vs")
print(f"  combined with unscreened 300 K limit: {mu_total:.0f} cm2/Vs, "
      f"loss {100*(1-mu_total/mobility_phonon):.1f} %")
print("checks complete")
```

Running it gives:

```
Inputs (rough): mass 0.08 m0, kappa 12.5, T 300 K
Film 2.5 nm, well 5.0 nm, gate distance t 5.0 nm
Sheet density 5.00e+12 cm^-2
Gate roughness rms 0.5 nm, correlation length 8.0 nm
Film field F: 0.724 MV/cm
Fermi wavevector: 0.5605 nm^-1
Fermi energy: 0.1496 eV
Largest error of first-order law, 3 wavevectors: 5.2e-05
Steep ripple: q 0.5 nm^-1, a 0.8 nm, t 3.0 nm, qa 0.40
  excess of fundamental: solved 0.02111, law 0.02000
  mean shift: solved -11.149 meV, law -11.581 meV
  2nd harmonic: solved -0.6159 meV, law -0.5766 meV
Single ripple: wavelength 20.0 nm, amplitude 0.5 nm
  wavevector 0.3142 nm^-1, exp(-qt) 0.2079
  energy amplitude at gate, eFa: 36.19 meV
  energy amplitude in channel, law: 7.523 meV
  energy amplitude in channel, solved: 7.547 meV
  relative mesh shift of solved value: 1.5e-04
Rms energy at gate, eF*rms: 36.19 meV
Rms energy in channel: 15.57 meV
exp(-2qt) at q = 2kF: 1.35e-05
Relaxation rate at kF: 2.852e+11 s^-1
  same from sum over final states: 2.845e+11 s^-1
Relaxation time at kF: 3.506 ps
kF times transport mean free path: 1594
Unscreened mobility limit, low T: 7.707e+04 cm2/Vs
Unscreened mobility limit, 300 K: 9.120e+04 cm2/Vs
  low-T limit for t = 4.0 nm: 5.316e+04 cm2/Vs
  low-T limit for t = 5.0 nm: 7.707e+04 cm2/Vs
  low-T limit for t = 6.0 nm: 1.084e+05 cm2/Vs
  low-T limit for t = 7.0 nm: 1.483e+05 cm2/Vs
Neglected effects (low-T mobility limit unless stated):
  screening divisor at q = 0.3 nm^-1: 1.766
  with static screening: 3.501e+05 cm2/Vs
  with finite well thickness (symmetric profile): 7.461e+04 cm2/Vs
  with film kappa 18.0: 1.337e+05 cm2/Vs
  nonparabolic mass factor (gap 1.34 eV, rough): 1.417
  with that mass: 3.839e+04 cm2/Vs
  own-image field at q -> 0: 0.0115 MV/cm, 1.59 % of F
  rms gate slope: 0.1250, squared 0.0156
  second subband above first (parabolic, hard walls): 0.564 eV
  barrier 2.0 eV, barrier mass 0.2 m0 (rough)
  tunnel escape rate (underestimate: no prefactor, level energy or tilt): 8.37e+06 s^-1, leakage 6.71e+00 A/cm2
  F / breakdown field (5.0 MV/cm, rough): 0.145
Phonon-limited mobility (rough input): 5000 cm2/Vs
  combined with unscreened 300 K limit: 4740 cm2/Vs, loss 5.2 %
checks complete
```
